Dopant redistribution at a moving silicon–oxide interface

**1. Dopant atoms that cannot move**

Take a silicon wafer with a uniform dopant concentration C_B and let its surface oxidise. Suppose first that the dopant atoms do not diffuse at all. An oxide of thickness X is made from a silicon layer of thickness αX, where

α = N_ox/N_Si.

Here N_ox is the number of SiO₂ units per volume of oxide and N_Si the number of atoms per volume of silicon. Each SiO₂ unit contains one silicon atom, so equal numbers of silicon atoms before and after require N_Si·αX = N_ox·X. This assumes that the oxide cannot expand in the plane of the wafer, so that all the new volume goes into thickness. With rough densities, N_Si = 5.00×10²² cm⁻³ and N_ox = 2.21×10²² cm⁻³, whose ratio before rounding is α = 0.441.

Per unit area, the consumed silicon held αX·C_B dopant atoms. They now occupy a thickness X, so

C_ox = αC_B.

The oxide is more dilute than the silicon only because it has swollen.

Now ask whether this arrangement would survive if the atoms could move. Local equilibrium at the interface fixes the ratio

m = C_Si/C_ox,

the segregation coefficient. The immobile arrangement has the ratio C_B/(αC_B) = 1/α = 2.27. If m has this value, neither side has a reason to exchange atoms. If m is smaller, the oxide takes more than it was given and the silicon surface is depleted; if m is larger, dopant is pushed back into the silicon. The neutral value is therefore 1/α and not 1, as long as nothing escapes through the outer surface.

**2. The balance at the moving interface**

Let the atoms diffuse, with constant diffusivities D in silicon and D_ox in oxide. Let x point into the wafer, fixed to the silicon lattice, with x = 0 at the original surface. The interface is at

s = αX.

The outer oxide surface is at s − X = −(1−α)X. Oxide already formed is taken as incompressible and moves outward as a block, with velocity −(1−α)X′, where the prime on X means a time derivative. A coordinate that moves with the oxide is y = x + (1−α)X, which runs from 0 at the outer surface to X at the interface. In its own frame each material is at rest, so there is no drift term:

∂C/∂t = D ∂²C/∂x² for x > s,
∂C/∂t = D_ox ∂²C/∂y² for 0 < y < X.

All motion enters through the interface. Draw a thin box around it, moving with velocity s′ = αX′. A flux J seen from the silicon lattice becomes J − s′C seen from the box. The fluxes seen from the lattice are

J_Si = −D ∂C/∂x,
J_ox = −D_ox ∂C/∂y − (1−α)X′C_ox,

the last term being dopant carried by the moving oxide. As the box is made thinner its content vanishes, provided no dopant is trapped in the interface plane itself. What enters on one side must then leave on the other. With C_I for the silicon-side concentration at the interface,

−D_ox ∂C/∂y − (1−α)X′C_ox − αX′C_ox = −D ∂C/∂x − αX′C_I.

The two terms in C_ox add up to −X′C_ox. Putting C_ox = C_I/m and solving for the silicon flux gives

D ∂C/∂x = D_ox ∂C/∂y + X′(1/m − α)C_I. (1)

The left side is the rate at which silicon delivers dopant to the interface. The interface sweeps through silicon at speed αX′ and releases αX′C_I, but it creates oxide at speed X′, which needs X′C_I/m. The difference must be supplied by diffusion. Volume expansion appears as the difference between these two speeds.

**3. Growth at constant speed**

The simplest use of (1) is an interface that has moved for a long time with X′ = V, into a deep wafer, under an oxide with no concentration gradient. Let ξ = x − s be the depth below the interface and look for a profile that depends on ξ alone. Then ∂C/∂t at fixed x is −αV dC/dξ, and the diffusion equation reads

−αV dC/dξ = D d²C/dξ².

Its solution that tends to C_B at depth is

C = C_B + (C_I − C_B) exp(−αVξ/D).

At ξ = 0 the slope times D is αV(C_B − C_I). Equation (1) without the oxide gradient becomes

αV(C_B − C_I) = V(1/m − α)C_I.

The terms −αVC_I cancel, leaving

C_I = αmC_B, C_ox = αC_B.

The oxide has the same composition as in section 1. This must be so: a disturbed layer of constant shape stores a constant number of atoms, so all dopant reached by the interface has to end in the oxide. Segregation only decides how high or low the silicon concentration stands in a layer of thickness about D/(αV).

For m > 1/α this state takes time to build. The layer holds an excess (αm − 1)C_B·D/(αV) per area, and this can be collected only from the silicon swept so far, which held αVt·C_B. The time therefore cannot be less than (αm − 1)D/(αV)². This is only a lower bound: for αm = 4.4 it gives 3.4 D/(αV)², while reaching 90% of the final change takes about 11 D/(αV)². For m < 1/α the depleted layer also needs time to form.

**4. Parabolic growth under a sealed surface**

When oxidant diffusion through the oxide limits the growth, and the initial oxide is negligible,

X² = Bt, X′ = √B/(2√t).

The interface depth and the diffusion length √(Dt) now grow in the same proportion. Their ratio is governed by

h = √(B/4D).

Try a profile C = f(u) with u = x/(2√(Dt)). Since ∂u/∂t = −u/(2t) and ∂u/∂x = 1/(2√(Dt)),

∂C/∂t = −(u/2t) f′, D ∂²C/∂x² = f″/(4t),

where the primes on f mean derivatives with respect to u. Equating the two gives f″ = −2u f′, hence f′ is proportional to exp(−u²), and f is a constant plus a multiple of erfc u. The interface stays at u = α√(Bt)/(2√(Dt)) = αh. With C = C_B deep in the wafer and C = C_I at the interface,

C = C_B + (C_I − C_B) erfc(x/2√(Dt))/erfc(αh). (2)

This requires C_I to be constant in time, which (1) must confirm. If the outer surface is sealed, a uniform oxide with C_ox = C_I/m satisfies the diffusion equation, the zero flux at y = 0 and the segregation condition. Every new oxide layer then forms with the same composition as the earlier ones, so D_ox drops out.

For the slope of (2), use d(erfc u)/du = −(2/√π)exp(−u²). At the interface

D ∂C/∂x = √(D/t) G (C_B − C_I),
G = exp(−α²h²)/(√π erfc αh).

Because √B = 2h√D, the growth speed is X′ = h√(D/t). Inserting both in (1) gives

√(D/t) G (C_B − C_I) = h√(D/t)(1/m − α)C_I.

The time cancels, which confirms that C_I is constant, and

C_I/C_B = G/[G + h(1/m − α)]. (3)

To read this result, write z = αh and define

W = √π z exp(z²) erfc z = z/G.

Then h/G = W/α, and the inverse of (3) becomes

C_B/C_I = 1 + (W/α)(1/m − α) = (1 − W) + W/(αm). (4)

So C_B/C_I is a weighted mean of 1 and 1/(αm). The weight can be found from the definition of erfc: with the integration variable shifted by z and then scaled,

W = 2z ∫₀^∞ exp(−q² − 2qz) dq = ∫₀^∞ exp(−p − p²/4z²) dp, p = 2qz.

The integrand rises with z at every p > 0. Hence W rises steadily from 0 at z = 0 to ∫₀^∞ exp(−p) dp = 1 at large z. Three conclusions follow for the sealed case.

First, for fast diffusion, h → 0, C_I tends to C_B: the silicon evens out any disturbance. Second, for slow diffusion, h → ∞, C_I tends to αmC_B, the result of section 3, although the speed is no longer constant. Third, C_I always lies between these limits, so depletion occurs for m < 1/α and pile-up for m > 1/α at every h.

At h = 1 and m = 1 the formula gives C_I = 0.61C_B. Equal concentrations on both sides are demanded here, and the silicon is still depleted, because the new oxide has more volume to fill than the silicon it replaced.

**5. Counting the atoms**

The dose lost by the remaining silicon is

Q = ∫ₛ^∞ (C_B − C) dx.

The oxide holds X·C_I/m atoms per area, and the consumed silicon supplied αX·C_B of them. The rest must have come from the remaining silicon:

Q = X(C_I/m − αC_B). (5)

The profile must agree with this count. The integral of erfc u from z to infinity is exp(−z²)/√π − z erfc z, so (2) gives

Q = 2√(Dt)(C_B − C_I)(G − αh).

By (3), G(C_B − C_I) = h(1/m − α)C_I. Therefore

Q = 2h√(Dt)[(1/m − α)C_I − αC_B + αC_I] = 2h√(Dt)[C_I/m − αC_B],

and 2h√(Dt) = √(Bt) = X, which is (5). A negative Q means that the remaining silicon has gained dopant.

**6. An outer surface that exchanges dopant**

Now hold the oxide concentration at the outer surface at C_g; a gas that removes all arriving dopant has C_g = 0. The oxide equation has the same similarity form, with solutions in erf. Define

r = √(D_ox/D), k = √(B/4D_ox) = h/r.

The interface lies at y/(2√(D_ox t)) = k, so

C_ox(y) = C_g + (C_I/m − C_g) erf(y/2√(D_ox t))/erf k.

Its slope at y = X gives

D_ox ∂C/∂y = √(D_ox/t) F (C_I/m − C_g) = √(D/t) rF (C_I/m − C_g),
F = exp(−k²)/(√π erf k).

Equation (1), divided by √(D/t), is now

G(C_B − C_I) = rF(C_I/m − C_g) + h(1/m − α)C_I.

Collecting the terms in C_I on one side gives the general result:

C_I/C_B = [G + rF C_g/C_B]/[G + h(1/m − α) + rF/m]. (6)

For k → ∞, F vanishes and (3) returns: the interface retreats from the outer surface faster than dopant can cross the oxide. For k → 0 at fixed h, erf k ≈ 2k/√π, so F ≈ 1/(2k) and rF ≈ r²/(2h) grows without limit. Then C_I → mC_g, and the gas controls the silicon surface.

With C_g = 0, depletion requires the terms added to G in the denominator of (6) to be positive. Multiplying their sum by m/h and using r/h = 1/k gives the condition

αm < 1 + F/k. (7)

An open surface therefore raises the dividing value of m above 1/α. At fixed h = 1 and m = 10, a sealed oxide gives pile-up with C_I = 1.64C_B. Opening the surface with D_ox = 25D gives C_I = 0.50C_B. A dopant that the oxide rejects can still be lost if it crosses the oxide quickly.

The loss to a gas with C_g = 0 follows from the slope at y = 0. The escaping flux is (C_I/m)√(D_ox/(πt))/erf k, and since the integral of t^(−1/2) is 2√t,

Q_esc = 2(C_I/m)√(D_ox t/π)/erf k. (8)

**7. A test that does not use the moving-interface balance**

Equation (1) carries the whole argument, so it was tested by a calculation that does without it. The silicon is divided into thin layers. One layer at a time is turned into oxide: it keeps its dopant atoms and becomes thicker by a factor 1/α. Between conversions the atoms diffuse through both materials across an interface held still, with the ratio m imposed there. Results for two layer thicknesses are extrapolated to thin layers.

Eight cases at h = 1 were compared, with m from 0.3 to 10, D_ox/D from 0.5 to 25, and sealed or open surfaces; they are listed in the numerical output. The largest difference in C_I is in the sealed case with m = 10 and D_ox = 0.5D: 1.6427C_B from the layers and 1.6434C_B from (3), or 0.04% of the latter. For m = 0.3 the sealed result is 0.2317C_B at both D_ox = 0.5D and D_ox = 2D, as the cancellation of D_ox requires. Over all eight profiles the largest difference is 9×10⁻⁴ C_B.

**8. Boron and phosphorus under a wet oxide**

Consider one hour of wet oxidation at 1100 °C, with C_B = 10¹⁶ cm⁻³. Rough typical values are B = 0.50 µm²/h = 1.39×10⁻¹² cm²/s, D = 1.5×10⁻¹³ cm²/s for both dopants, and D_ox = 3×10⁻¹⁷ cm²/s. For the segregation coefficients take m = 0.3 for boron and m = 10 for phosphorus. The geometry is

X = √(0.50 µm²) = 707 nm,
αX = 0.4414 × 707 nm = 312 nm,
(1−α)X = 395 nm.

These are the oxide thickness, the silicon consumed and the rise of the outer surface. Further,

h = √[1.389×10⁻¹²/(4 × 1.5×10⁻¹³)] = 1.52,
z = αh = 0.6715,
W = 0.6715 × 0.9523 = 0.6395,

where 0.9523 is the value of √π exp(z²) erfc z. The case lies between fast and slow diffusion. Since k = 108, F is negligible and the sealed formula applies even if the outer surface is open.

For boron αm = 0.1324, and (4) gives

C_B/C_I = 0.3605 + 0.6395/0.1324 = 5.19,
C_I = 0.193C_B = 1.9×10¹⁵ cm⁻³.

For phosphorus αm = 4.414, and

C_B/C_I = 0.3605 + 0.6395/4.414 = 0.505,
C_I = 1.98C_B = 2.0×10¹⁶ cm⁻³.

At 100, 200 and 500 nm below the interface, C/C_B is 0.51, 0.72 and 0.97 for boron, and 1.60, 1.34 and 1.04 for phosphorus. The disturbance extends over a few times √(Dt) = 232 nm.

The oxide concentrations C_I/m are 6.42×10¹⁵ cm⁻³ for boron and 1.98×10¹⁵ cm⁻³ for phosphorus. With αC_B = 4.41×10¹⁵ cm⁻³, equation (5) gives

boron: Q = 7.07×10⁻⁵ cm × (6.42 − 4.41)×10¹⁵ cm⁻³ = 1.4×10¹¹ cm⁻²,
phosphorus: Q = 7.07×10⁻⁵ cm × (1.98 − 4.41)×10¹⁵ cm⁻³ = −1.7×10¹¹ cm⁻².

The consumed silicon held 3.1×10¹¹ cm⁻² of either dopant. The boron oxide has taken this and about half as much again from below. The phosphorus oxide has kept less than half and returned the rest to the silicon.

**9. Growth that is not yet parabolic**

In thin oxides the reaction at the interface also limits the growth, and

X² + AX = Bt.

At first X ≈ (B/A)t, so the interface moves in proportion to t while diffusion spreads as √t. Under a sealed surface, or with the dopant immobile in the oxide, diffusion in the silicon wins at short times and C_I starts from C_B. There is no longer a single ratio of lengths, so (2) fails and C_I drifts, except at the neutral value m = 1/α. Under an open surface the thin first oxide lets dopant through and pulls C_I toward mC_g whatever m is; with the small D_ox of section 8 this lasts only while the oxide is thinner than an atomic layer.

This drift was computed with the dopant immobile in the oxide, a fair approximation at k = 108. For purely parabolic growth the same method gives a final C_I/C_B of 0.1927 for boron and 1.9788 for phosphorus, against 0.1927 and 1.9787 from (3).

With A = 0.11 µm the oxide after one hour is 654 nm thick instead of 707 nm. Phosphorus has reached 1.86C_B at a quarter of this thickness and 1.95C_B at the end, so it finishes 1.3% below the parabolic value. Boron has 0.194C_B at a quarter of the thickness and 0.193C_B at the end, which is the parabolic value to the digits given. In this example phosphorus approaches its parabolic value more slowly than boron.

**10. The model beside a real oxidation**

One assumption that fails in a real oxidation is that of a fixed D. Oxidation injects silicon interstitials, which speed up the diffusion of boron and phosphorus by an amount that depends on temperature and growth rate. Doubling D, with B and m held fixed, moves C_I to 0.22C_B for boron and 1.69C_B for phosphorus, changes of +16% and −14%.

The segregation coefficient matters more for boron, and its value depends on the oxidation conditions. With everything else fixed, halving or doubling m gives 0.10C_B or 0.36C_B for boron, and 1.54C_B or 2.31C_B for phosphorus. A boron surface concentration from this model is therefore hardly more accurate than the value of m put into it.

Escape through the oxide is small for the D_ox assumed here, which lies at the low end of quoted values. For boron and purely parabolic growth, (8) gives 2.4×10⁹ cm⁻², about 0.5% of the dose in the oxide. With the slower start of section 9 the loss is larger, about 5×10⁹ cm⁻² or 1.2% of the dose taken into the oxide, because the first oxide, which lies next to the gas, forms while C_I is still high and so holds more boron. Hydrogen in the oxide can raise the boron diffusivity there. For parabolic growth, as long as k stays large, the loss grows as √D_ox, so a hundredfold increase would bring it to about 5%; with the slower start it would be about 7%. At D_ox = 2×10⁻¹⁴ cm²/s, where k = 4.2, the parabolic loss is about 14%, while C_I is unchanged to the digits given.

The internal electric field multiplies D by 1 + C/√(C² + 4n_i²). With a rough intrinsic carrier density n_i = 10¹⁹ cm⁻³ at this temperature, the correction is at most 0.1% in the example. At C = n_i it would be 1/√5, or 45%, and a constant D could no longer be used.

Two omissions have no number here. Dopant trapped in the interface plane adds a storage term to the box of section 2, and a slow transfer across the interface would keep the ratio of concentrations away from m. Finally, the starting profile was uniform. An implanted layer as shallow as the 312 nm consumed here would need a numerical solution, with (1) still valid as its boundary condition under the assumptions of section 2.

Values computed for the example and the checks

```
Si atoms 4.996e+22 cm^-3, SiO2 units 2.205e+22 cm^-3
alpha = 0.4414, neutral m = 1/alpha = 2.266
Layer conversion, h = 1: m, D_ox/D, C_g/C_B, C_I/C_B simulated, derived
    0.300   0.50  sealed   0.2317   0.2317
    0.300   2.00  sealed   0.2317   0.2317
   10.000   0.50  sealed   1.6427   1.6434
    1.000   1.00  sealed   0.6095   0.6095
    2.266   1.00  sealed   1.0000   1.0000
    0.300   0.50     0.0   0.2206   0.2206
    0.300   0.50     2.0   0.2492   0.2492
   10.000  25.00     0.0   0.4989   0.4989
largest profile difference 9.0e-04 C_B
largest dopant imbalance 6.7e-16 C_B sqrt(D t)
Example: 1100 C, 1.0 h, C_B = 1.0e+16 cm^-3
B = 0.50 um^2/h = 1.389e-12 cm^2/s, A = 0.11 um
D = 1.5e-13 cm^2/s, D_ox = 3.0e-17 cm^2/s
h = 1.5215, alpha h = 0.6715, k = 107.6
sqrt(pi) exp(z^2) erfc(z) at z = alpha h: 0.9523
oxide 707.1 nm, silicon consumed 312.1 nm, surface rise 395.0 nm
sqrt(D t) = 232.4 nm
boron: m = 0.3, slow-diffusion limit alpha m = 0.1324
  C_I/C_B = 0.1927, C_I = 1.927e+15 cm^-3, C_ox = 6.422e+15 cm^-3
  C/C_B at 0, 100, 200, 500, 1000 nm below interface: 0.1927 0.5050 0.7189 0.9682 0.9998
  dose lost by remaining Si 1.420e+11 cm^-2, dose in oxide 4.541e+11 cm^-2
  immobile-oxide run, parabolic: C_I/C_B at X/4 0.1927, at X 0.1927
  linear-parabolic: C_I/C_B at X/4 0.1939, at X 0.1927
  D doubled: C_I/C_B = 0.2238
  m halved, doubled: C_I/C_B = 0.0998, 0.3603
  escape to dopant-free gas 2.38e+09 cm^-2; field correction to D 0.050 %
phosphorus: m = 10.0, slow-diffusion limit alpha m = 4.4136
  C_I/C_B = 1.9787, C_I = 1.979e+16 cm^-3, C_ox = 1.979e+15 cm^-3
  C/C_B at 0, 100, 200, 500, 1000 nm below interface: 1.9787 1.6001 1.3408 1.0385 1.0002
  dose lost by remaining Si -1.722e+11 cm^-2, dose in oxide 1.399e+11 cm^-2
  immobile-oxide run, parabolic: C_I/C_B at X/4 1.9792, at X 1.9788
  linear-parabolic: C_I/C_B at X/4 1.8611, at X 1.9530
  D doubled: C_I/C_B = 1.6930
  m halved, doubled: C_I/C_B = 1.5378, 2.3098
  escape to dopant-free gas 7.34e+08 cm^-2; field correction to D 0.099 %
linear-parabolic oxide after the same time 654.2 nm
intrinsic carrier density used for the field 1.0e+19 cm^-3
```
